Nonlocal carrier temperature from energy balance, and its local limit in an LDMOS drift region

Aim

I want the electron temperature Te(y) along the current path of a drift region when the field E(y) is given. The answer should show how far Te follows the field at the same point and how far it remembers the field upstream. I then take a field that rises exponentially and read off the peak heating.

Conventions and premises

The electrons drift in the +y direction. I write q > 0 for the elementary charge and E(y) ≥ 0 for the field magnitude, with the electrostatic field pointing along −y. The force on an electron is then +qE along +y. Boltzmann's constant is k, and the lattice temperature T0 is uniform.

P1. The problem is one-dimensional and steady, with no generation or recombination of carriers.
P2. The band is parabolic with a constant scalar effective mass m.
P3. The mean velocity v > 0 does not depend on y.
P4. The random part of the velocity has equal mean squares along the three axes, and heat conduction by the electrons is set to zero.
P5. Collisions remove energy from each electron at the mean rate (3/2)k(Te − T0)/τe, with a constant energy relaxation time τe.
P6. E(y) is bounded, and Te stays bounded far upstream.

Step 1: the energy flux

I split the velocity of an electron into the mean and a random part, c = v ŷ + s, with ⟨s⟩ = 0. By P4 the temperature is defined through

m⟨s_x²⟩ = m⟨s_y²⟩ = m⟨s_z²⟩ = kTe.

The energy carried along y by one electron is its kinetic energy times its y-velocity:

½m c² c_y = ½m (v² + 2v s_y + s²)(v + s_y).

On averaging, every term linear in s_y drops out. What remains is

⟨½m c² c_y⟩ = ½mv³ + ½mv⟨s²⟩ + mv⟨s_y²⟩ + ½m⟨s² s_y⟩.

The last term is the heat conduction per electron, which P4 sets to zero. The second term is (3/2)kTe v and the third is kTe v. With electron density n, the energy flux is therefore

S = n v (½mv² + (5/2)kTe).

The factor 5/2 is the sum of 3/2 from the thermal energy that is carried along and 1 from the work done by the electron pressure.

Step 2: the energy balance

I take a thin slab between y and y + dy. In the steady state, the energy flowing out minus the energy flowing in equals the work done by the field minus the loss to collisions. The field does work on one electron at the mean rate qE⟨c_y⟩ = qEv. Per unit volume,

dS/dy = n q v E − n (3/2)k(Te − T0)/τe.

By P1 the particle flux nv is constant along y. By P3 the drift energy ½mv² is constant as well, so it contributes nothing to dS/dy. This leaves

dS/dy = n v (5/2)k dTe/dy.

I write θ(y) = Te(y) − T0 for the heating. Since T0 is uniform, dTe/dy = dθ/dy. Dividing the balance by (5/2)k n v gives

dθ/dy + θ/λe = (2q/(5k)) E(y),   λe = (5/3) v τe.

The length follows from the loss term, because (3/2)/(5/2) = 3/5 and hence 1/λe = 3/(5vτe). It is longer than the plain relaxation distance vτe by the ratio of the two factors, 5/2 to 3/2.

Step 3: solving for the temperature

I rename the position u and multiply the equation by exp(u/λe). The left side becomes a total derivative:

d/du [θ(u) exp(u/λe)] = (2q/(5k)) E(u) exp(u/λe).

Integrating from an entrance point y₀ to y and multiplying by exp(−y/λe) gives

θ(y) = θ(y₀) exp(−(y − y₀)/λe) + (2q/(5k)) ∫ from y₀ to y of E(u) exp(−(y − u)/λe) du.

Now I move y₀ to −∞. By P6 the entrance term vanishes and the integral converges:

Te(y) − T0 = (2q/(5k)) ∫ from −∞ to y of E(u) exp(−(y − u)/λe) du.

This is the nonlocal carrier temperature. The field downstream of y does not enter. A point upstream counts with a weight that falls by a factor e for each distance λe.

Step 4: the local value

In a uniform field the integral equals λe E. I use this result to define the local heating for any field:

θ_loc(y) = (2q/(5k)) λe E(y) = 2q v τe E(y)/(3k).

It is the temperature rise at which the collision loss alone balances the field's work at the same point. With the substitution s = (y − u)/λe, the nonlocal result reads

θ(y) = ∫ from 0 to ∞ of θ_loc(y − λe s) exp(−s) ds.

The weight exp(−s) integrates to 1 and has mean s = 1. So θ is an average of the local heating over upstream points, at a mean distance λe.

Step 5: a field that rises exponentially

Let E(y) = Ep exp(y/l) for y ≤ 0, with l > 0 and the field peak Ep at y = 0. The exponents in the integral combine:

∫ from −∞ to y of exp(u/l) exp(−(y − u)/λe) du = exp(y/l)/(1/l + 1/λe) = exp(y/l) · lλe/(l + λe).

Hence, for every y ≤ 0,

θ(y) = θ_loc(y) · l/(l + λe).

The heating rises with y, so its largest value on y ≤ 0 lies at the field peak:

θ(0) = (2q/(5k)) λe Ep · l/(l + λe).

The balance of Step 2 gives the factor a direct meaning. The collision loss is proportional to θ and would equal the field's work if θ were θ_loc. At each point of the rise, a fraction l/(l + λe) of the work is thus lost to collisions. The remaining fraction λe/(l + λe) raises the energy flux.

Whether θ(0) is also the peak of the whole profile depends on the field beyond y = 0. Suppose that P1 to P5 continue to hold there and that E(y) ≤ Ep l/(l + λe) for y > 0. Step 3 with y₀ = 0 then gives

θ(y) ≤ θ(0) exp(−y/λe) + θ(0)[1 − exp(−y/λe)] = θ(0),

so the peak is at y = 0. If instead the field falls continuously from Ep, the differential equation gives dθ/dy = (θ_loc − θ)/λe > 0 just past y = 0. The temperature peak then lies downstream of the field peak and is higher than θ(0). It cannot exceed θ_loc(0), because θ is an average of local values, none of which is larger than that.

Step 6: the local limit for a general smooth field

The exponential rise also sets a bound for other profiles. Let E be positive, continuous and piecewise differentiable, with |dE/dy| ≤ E/l everywhere upstream of the point considered. Integration by parts in the result of Step 3 gives

θ(y) = θ_loc(y) − (2q/(5k)) λe ∫ from −∞ to y of E′(u) exp(−(y − u)/λe) du.

The boundary term at −∞ vanishes because E is bounded. Replacing |E′| by its bound E/l turns the last term into at most (λe/l)θ(y). Therefore

|θ(y) − θ_loc(y)| ≤ (λe/l) θ(y).

Solving this for θ, with λe < l for the upper bound, I find

l/(l + λe) ≤ θ(y)/θ_loc(y) ≤ l/(l − λe).

Both bounds tend to 1 as λe/l → 0. This is the local limit: Te(y) − T0 → 2q v τe E(y)/(3k). The exponential rise attains the lower bound, so no field in this class has a smaller ratio θ/θ_loc.

For a design rule, I ask that the heating on the exponential rise fall short of the local value by at most a fraction ε, with 0 < ε < 1. The condition l/(l + λe) ≥ 1 − ε rearranges to

l ≥ λe (1 − ε)/ε.

For ε = 1/10 this means l ≥ 9λe.

Step 7: a drift region of finite length

Let the region run from y = −L to y = 0, with the same exponential field inside it. Step 3 with y₀ = −L gives

θ(0) = θ(−L) exp(−L/λe) + θ_loc(0) · [l/(l + λe)] · [1 − exp(−L/l − L/λe)].

The first term is what is left of the heating at the entrance. The last bracket accounts for the missing field upstream of −L.

Numerical illustration: a model LDMOS drift region

I take a model drift region at a lattice temperature of 300 K. Its parameters are all assumed: length L = 4000 nm, field rise length l = 1000 nm, peak field Ep = 10⁵ V/cm at the drain end, electron velocity v = 10⁷ cm/s and energy relaxation time τe = 0.3 ps. I also assume that the electrons enter at the lattice temperature, θ(−L) = 0. The voltage across the region is Ep l [1 − exp(−L/l)] = 9.82 V.

The energy relaxation length is

λe = (5/3) v τe = 50.0 nm,

so λe/l = 0.0500. The rise length exceeds 9λe = 450 nm, and the design rule for ε = 1/10 is met.

The local heating at the field peak is

θ_loc(0) = 2qλe Ep/(5k) = 2321 K.

The nonlocal factor is l/(l + λe) = 0.952. The finite-length correction exp(−L/l − L/λe) is 3.3 × 10⁻³⁷, which leaves the printed digits unchanged. The peak heating in the drift region is therefore

θ(0) = 2210 K,

and the peak electron temperature is Te(0) = 2510 K. The local formula would give 2621 K, which is higher by 111 K. In this model the micron-scale rise puts the drift region close to the local limit: at the field peak, 95.2 percent of the field's work is lost to collisions at the same point, and 4.76 percent goes into raising the energy flux.